# Why a periodic one-dimensional KPZ interface grows at a length-dependent speed: a program that tests the result

```python
# Result under test: a periodic one-dimensional KPZ interface
#   dh/dt = nu h_xx + (lam/2) h_x^2 + eta,  <eta eta'> = 2 D delta(x-x') delta(t-t')
# grows, at fixed short-distance cutoff, with v(L) = v(infinity) - lam D/(2 nu L).
# h height, nu smoothing coefficient, lam nonlinearity, D half the noise strength,
# L ring length, a lattice spacing, n = L/a number of sites, u slope, m mean tilt.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad


# ---- Symbolic test: is the Gaussian slope weight stationary? ----
def fokker_planck_residual(n, centred):
    """(dP/dt)/P for P = exp(-(nu a/2D) sum u^2) on a tilted ring."""
    nu, lam, D, a, m = sp.symbols("nu lam D a m", positive=True)
    h = sp.symbols("h0:%d" % n)
    u = [(h[(i + 1) % n] - h[i]) / a + m for i in range(n)]
    log_p = -nu * a / (2 * D) * sum(s**2 for s in u)
    total = 0
    for i in range(n):
        right, left = u[i], u[i - 1]
        if centred:
            square = ((right + left) / 2)**2
        else:
            square = (right**2 + right * left + left**2) / 3
        drift = nu * (right - left) / a + lam / 2 * square
        grad = sp.diff(log_p, h[i])
        total += -sp.diff(drift, h[i]) - drift * grad
        total += D / a * (sp.diff(grad, h[i]) + grad**2)
    return sp.expand(total)


assert fokker_planck_residual(5, centred=False) == 0
assert fokker_planck_residual(5, centred=True) != 0
print("Fokker-Planck residual, chosen lattice form: zero")
print("Fokker-Planck residual, centred square: not zero")


# ---- Direct simulation from a flat start (nu = D = a = 1) ----
def simulate(n, tilt, lam, rng, cells=16000, dt=0.03, t_wait=30.0, t_run=80.0):
    copies = cells // n
    h = np.zeros((n, copies))

    def drift(height):
        right = np.roll(height, -1, axis=0) - height + tilt
        left = np.roll(right, 1, axis=0)
        return (right - left) + lam / 6 * (right * (right + left) + left * left)

    steps_wait, steps_run = round(t_wait / dt), round(t_run / dt)
    start = None
    for step in range(steps_wait + steps_run):
        if step == steps_wait:
            start = h.mean(axis=0)
        kick = np.sqrt(2 * dt) * rng.standard_normal(h.shape)
        f0 = drift(h)
        f1 = drift(h + dt * f0 + kick)
        h = h + 0.5 * dt * (f0 + f1) + kick
    speed = (h.mean(axis=0) - start) / (steps_run * dt)
    return speed.mean(), speed.std(ddof=1) / np.sqrt(copies)


rng = np.random.default_rng(12345)
lam_sim = 2.0
print(f"Simulation (nu=D=a=1): lambda = {lam_sim:.1f}")
measured = {}
for n, tilt in ((4, 0.0), (16, 0.0), (8, 0.5)):
    v, err = simulate(n, tilt, lam_sim, rng)
    theory = lam_sim / 3 - lam_sim / (2 * n) + lam_sim * tilt**2 / 2
    measured[n] = (v, err)
    print(f" n={n:2d} tilt={tilt:.1f}: v={v:.4f} +- {err:.4f}, formula {theory:.4f}")
    # four standard errors plus an allowance for the finite time step
    assert abs(v - theory) < 4 * err + 0.004
gap = measured[16][0] - measured[4][0]
gap_err = np.hypot(measured[16][1], measured[4][1])
gap_theory = lam_sim / 2 * (1 / 4 - 1 / 16)
print(f" v(16)-v(4) = {gap:.4f} +- {gap_err:.4f}, formula {gap_theory:.4f}")
assert abs(gap - gap_theory) < 4 * gap_err + 0.002
assert gap > 10 * gap_err

# ---- Worked example: metal edge in a ring-shaped trench (nm, s) ----
rate = 0.1            # deposition rate, nm/s
lam = rate            # growth along the local normal
nu = 0.5              # nm^2/s
D = 0.05              # nm^3/s
width = 5.0           # trench width and cutoff, nm
length = 100.0        # circumference, nm
depth = 200.0         # trench depth, nm
A = D / nu
print(f"Rate F = lambda = {rate:.2f} nm/s")
print(f"nu = {nu:.2f} nm^2/s")
print(f"D = {D:.3f} nm^3/s")
print(f"D/nu = {A:.3f} nm")
print(f"Width = cutoff = {width:.1f} nm")
print(f"Circumference L = {length:.0f} nm")
print(f"Trench depth = {depth:.0f} nm")


def covariances(n, a, closed):
    """Height and slope covariances from the height weight, site 0 held at 0."""
    B = np.zeros((n, n + 1))
    for i in range(n):
        B[i, i], B[i, i + 1] = -1 / a, 1 / a
    if closed:
        B[:, 0] += B[:, n]
        B = B[:, :n]
    B = B[:, 1:]
    cov_h = np.linalg.inv(nu * a / D * B.T @ B)
    return cov_h, B @ cov_h @ B.T


def mean_velocity(cov_u):
    neighbour = np.mean(np.diag(np.roll(cov_u, 1, axis=1)))
    return lam / 6 * (2 * np.mean(np.diag(cov_u)) + neighbour)


for a in (width, width / 2):
    for ring_length in (50.0, 100.0, 200.0):
        n = round(ring_length / a)
        ring = covariances(n, a, True)[1]
        chain = covariances(n, a, False)[1]
        assert np.allclose(ring, A / a * (np.eye(n) - 1 / n), atol=1e-10)
        v_ring, v_open = mean_velocity(ring), mean_velocity(chain)
        shift = v_ring - v_open
        assert np.isclose(v_open, lam * D / (3 * nu * a), rtol=1e-8)
        assert np.isclose(shift, -lam * D / (2 * nu * ring_length), rtol=1e-7)
        # the free mean slope of the open chain supplies what the ring lacks
        assert np.isclose(lam / 2 * chain.mean(), -shift, rtol=1e-7)
        print(f" a={a:.1f} nm L={ring_length:3.0f} nm: v_inf={v_open:.4e}, "
              f"shift={shift:.3e} nm/s")

n_sites = round(length / width)
cov_h, cov_u = covariances(n_sites, width, True)
cov_open = covariances(n_sites, width, False)[1]
shift = mean_velocity(cov_u) - mean_velocity(cov_open)
print(f"Shift for L = {length:.0f} nm: {shift:.3e} nm/s")
print(f"Shift in engineering unit: {shift * 60:.3e} nm/min")
print(f"|Shift|/F = {abs(shift) / rate:.2e}")
full = np.pad(cov_h, ((1, 0), (1, 0)))
rough2 = np.trace(full) / n_sites - full.mean()
assert np.isclose(rough2, A * length / 12 * (1 - 1 / n_sites**2), rtol=1e-8)
print(f"Rms roughness = {np.sqrt(rough2):.3f} nm")
print(f"Rms slope at cutoff = {np.sqrt(cov_u[0, 0]):.3f}")

# ---- Smooth cutoff: all modes against the integral, zero mode removed ----
smooth = width
k = 2 * np.pi / length * np.arange(1, 400)
mode_sum = 2 * np.sum(np.exp(-(k * smooth)**2)) / length
integral = quad(lambda q: np.exp(-(q * smooth)**2) / np.pi, 0, 12 / smooth,
                epsabs=1e-13)[0]
assert abs((mode_sum - integral) * length + 1) < 1e-8
print(f"Smooth cutoff: mode sum = {mode_sum:.6f} 1/nm")
print(f"Smooth cutoff: integral = {integral:.6f} 1/nm")
print(f"(sum - integral) * L = {(mode_sum - integral) * length:.6f}")

# ---- Size of neglected effects ----
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def normal_growth(variance):
    return rate * np.sum(weights * np.sqrt(1 + variance * nodes**2))


full_shift = normal_growth(cov_u[0, 0]) - normal_growth(cov_open[0, 0])
print(f"Shift with full law for single slopes at this cutoff / shift = {full_shift / shift:.3f}")
tau = length**2 / (4 * np.pi**2 * nu)
tau_across = width**2 / (np.pi**2 * nu)
print(f"Slowest relaxation time = {tau:.0f} s")
print(f"Height grown in that time = {rate * tau:.0f} nm")
print(f"Relaxation time across width = {tau_across:.1f} s")
print(f"Curvature: width/(2 radius) = {width * np.pi / length:.3f}")
t_wait = t_run = 0.5 * depth / rate
orders = np.arange(1, 30)
left_over = 2 * np.sum(np.exp(-2 * orders**2 * t_wait / tau))
print(f"Waiting time = measuring time = {t_run:.0f} s")
print(f"Transient left after waiting / |shift| = {left_over:.3f} (linear)")

density, molar_mass = 12.4, 101.07      # Ru, g/cm^3 and g/mol
atom_volume = molar_mass / (density * const.N_A) * 1e21
shot_D = atom_volume * rate / (2 * width)
print(f"Ru atomic volume = {atom_volume:.4f} nm^3")
print(f"D from single-atom shot noise = {shot_D:.2e} nm^3/s")
print(f"Atoms per clump implied by D = {D / shot_D:.0f}")

sticking = 1e-4
aspect = depth / width
direct_view = np.sqrt(1 + aspect**2) - aspect   # long straight trench: lower bound of transmission
depletion = 1 - direct_view / (direct_view + sticking * (1 - direct_view))
print(f"Sticking probability = {sticking:.0e}")
print(f"Rate loss at floor of a long straight trench, upper bound = {depletion:.2e}")
energy, temperature = 0.5, 500.0        # eV, K
per_kelvin = energy / (const.k / const.e * temperature**2)
print(f"Activation energy = {energy:.1f} eV at T = {temperature:.0f} K")
print(f"Relative rate change per kelvin = {per_kelvin:.4f} 1/K")
print(f"Temperature error equal to shift = {abs(shift) / rate / per_kelvin:.3f} K")
noise_one = np.sqrt(2 * D / (length * t_run))
print(f"Direct-noise velocity error, one ring = {noise_one:.2e} nm/s")
print(f"Rings for 5 standard errors = {(5 * noise_one / shift)**2:.0f}")
print("OK")
```

Running it gives:

```
Fokker-Planck residual, chosen lattice form: zero
Fokker-Planck residual, centred square: not zero
Simulation (nu=D=a=1): lambda = 2.0
 n= 4 tilt=0.0: v=0.4167 +- 0.0013, formula 0.4167
 n=16 tilt=0.0: v=0.6050 +- 0.0018, formula 0.6042
 n= 8 tilt=0.5: v=0.7920 +- 0.0015, formula 0.7917
 v(16)-v(4) = 0.1883 +- 0.0022, formula 0.1875
Rate F = lambda = 0.10 nm/s
nu = 0.50 nm^2/s
D = 0.050 nm^3/s
D/nu = 0.100 nm
Width = cutoff = 5.0 nm
Circumference L = 100 nm
Trench depth = 200 nm
 a=5.0 nm L= 50 nm: v_inf=6.6667e-04, shift=-1.000e-04 nm/s
 a=5.0 nm L=100 nm: v_inf=6.6667e-04, shift=-5.000e-05 nm/s
 a=5.0 nm L=200 nm: v_inf=6.6667e-04, shift=-2.500e-05 nm/s
 a=2.5 nm L= 50 nm: v_inf=1.3333e-03, shift=-1.000e-04 nm/s
 a=2.5 nm L=100 nm: v_inf=1.3333e-03, shift=-5.000e-05 nm/s
 a=2.5 nm L=200 nm: v_inf=1.3333e-03, shift=-2.500e-05 nm/s
Shift for L = 100 nm: -5.000e-05 nm/s
Shift in engineering unit: -3.000e-03 nm/min
|Shift|/F = 5.00e-04
Rms roughness = 0.912 nm
Rms slope at cutoff = 0.138
Smooth cutoff: mode sum = 0.046419 1/nm
Smooth cutoff: integral = 0.056419 1/nm
(sum - integral) * L = -1.000000
Shift with full law for single slopes at this cutoff / shift = 0.973
Slowest relaxation time = 507 s
Height grown in that time = 51 nm
Relaxation time across width = 5.1 s
Curvature: width/(2 radius) = 0.157
Waiting time = measuring time = 1000 s
Transient left after waiting / |shift| = 0.039 (linear)
Ru atomic volume = 0.0135 nm^3
D from single-atom shot noise = 1.35e-04 nm^3/s
Atoms per clump implied by D = 369
Sticking probability = 1e-04
Rate loss at floor of a long straight trench, upper bound = 7.84e-03
Activation energy = 0.5 eV at T = 500 K
Relative rate change per kelvin = 0.0232 1/K
Temperature error equal to shift = 0.022 K
Direct-noise velocity error, one ring = 1.00e-03 nm/s
Rings for 5 standard errors = 10000
OK
```
